# Feynman effective mass of the continuum polaron

## Statement

An electron of isotropic band mass $m_b$ couples to longitudinal optical phonons of one frequency $\omega$ through the Fröhlich interaction, at zero temperature. With $\varepsilon_\infty$ and $\varepsilon_s$ the high-frequency and static dielectric constants, $m_e$ the free-electron mass and $\mathrm{Ry}$ the Rydberg energy, the coupling constant is

$$\alpha=\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\sqrt{\frac{\mathrm{Ry}}{\hbar\omega}\,\frac{m_b}{m_e}} .$$

From here on $\hbar=m_b=\omega=1$, unless units are shown. Define, for $v\ge w>0$,

$$D(\tau)=\frac{w^2}{v^2}\,\tau+\frac{v^2-w^2}{v^3}\left(1-e^{-v\tau}\right).$$

The parameters $v$ and $w$ minimise the energy bound

$$E(v,w)=\frac{3(v-w)^2}{4v}-\frac{\alpha}{\sqrt\pi}\int_0^\infty \frac{e^{-\tau}}{\sqrt{D(\tau)}}\,d\tau .$$

Feynman's estimate of the polaron mass, in units of $m_b$, is then

$$m_F=1+\frac{\alpha}{3\sqrt\pi}\int_0^\infty\frac{\tau^2e^{-\tau}}{D(\tau)^{3/2}}\,d\tau
=1+\frac{\alpha v^3}{3\sqrt\pi}\int_0^\infty\frac{\tau^2e^{-\tau}\,d\tau}{\left[w^2\tau+\frac{v^2-w^2}{v}(1-e^{-v\tau})\right]^{3/2}} .$$

Its limits are

$$m_F=1+\frac{\alpha}{6}+\frac{2\alpha^2}{81}+O(\alpha^3)\quad(\alpha\to0),\qquad m_F\simeq\frac{16\,\alpha^4}{81\pi^2}\quad(\alpha\to\infty).$$

The coefficient of $\alpha^2$ is 0.025. The mass of the trial model, $M_0=v^2/w^2$, is a different quantity.

## An attempt that is wrong

**The following argument is incorrect, and so is its answer.**

The phonons are replaced by a trial action in which the electron is tied to its own past by a harmonic force:

$$S_0=-\frac12\int\dot{\mathbf x}^2dt-\frac C2\iint|\mathbf x_t-\mathbf x_s|^2e^{-w|t-s|}\,dt\,ds,\qquad C=\frac{w(v^2-w^2)}4 .$$

Let the path drift uniformly, $\mathbf x_t=\mathbf Ut$, over a long time $T$. The trial action becomes

$$S_0=-\frac{U^2T}{2}\left(1+2C\int_0^\infty\tau^2e^{-w\tau}d\tau\right)=-\frac{U^2T}{2}\left(1+\frac{4C}{w^3}\right)=-\frac{U^2T}{2}\,\frac{v^2}{w^2}.$$

The trial system therefore moves with mass $v^2/w^2$. Since $v$ and $w$ have been fitted to the polaron, **the polaron mass is $v^2/w^2$**.

Apply this to a model of KCl. The compiled dielectric constants are $\varepsilon_s=$ 4.815 (300 K, Andeen 1970) and $\varepsilon_\infty=$ 2.2 (Pishtshev 2010). The phonon energy $\hbar\omega=$ 25 meV and the polaron mass $m_{\rm pol}=$ 0.9 $m_e$ are assumed. Solving $m_b\,v^2/w^2=m_{\rm pol}$ together with the minimum conditions, where $\alpha$ itself depends on $m_b$, gives the wrong band mass 0.413 $m_e$.

## The symptom

Weak coupling exposes the error. Second-order perturbation theory in the electron-phonon interaction gives, at small momentum $p$,

$$E(p)=\frac{p^2}{2}-\frac{\sqrt2\,\alpha}{4\pi^2}\int\frac{d^3k}{k^2\left(1+k^2/2-\mathbf p\cdot\mathbf k\right)} .$$

Expanding to order $p^2$ and averaging $(\mathbf p\cdot\mathbf k)^2$ over angles to $p^2k^2/3$,

$$E(p)=-\alpha+\frac{p^2}{2}-\frac{\sqrt2\,\alpha p^2}{3\pi}\int_0^\infty\frac{k^2\,dk}{(1+k^2/2)^3}=-\alpha+\frac{p^2}{2}\left(1-\frac\alpha6\right).$$

The mass must therefore start as $1+\alpha/6$.

For the model mass, put $v=w(1+\epsilon)$ with small $\epsilon$. Then

$$D(\tau)=\tau-2\epsilon\tau+\frac{2\epsilon}{w}(1-e^{-w\tau})+O(\epsilon^2),$$

and the energy through second order in $\alpha$, with $\epsilon$ of order $\alpha$, is

$$E=-\alpha-\alpha\epsilon(1-P)+\frac{3w\epsilon^2}{4},\qquad P=\frac{2(\sqrt{1+w}-1)}{w}.$$

Minimising over $\epsilon$ gives $\epsilon=2\alpha(1-P)/(3w)$ and $E=-\alpha-\alpha^2(1-P)^2/(3w)$. With $q=\sqrt{1+w}$ one has $(1-P)^2/w=(q-1)/(q+1)^3$, which is largest at $q=2$. Hence $w=3$, $P=2/3$ and $\epsilon=2\alpha/27$, so that

$$\frac{v^2}{w^2}=1+\frac{4\alpha}{27}+O(\alpha^2).$$

The slope is $4/27$ instead of $1/6$: the model mass supplies $8/9$ of the required first-order increase.

## The faulty line

The faulty line is "the polaron mass is $v^2/w^2$". It evaluates the drift in $S_0$ alone. The variational estimate also contains the average of $S-S_0$, where $S$ is the polaron action, and this average depends on $U$. Minimising the energy at $U=0$ fixes $v$ and $w$, but it does not make the $U^2$ part of $\langle S-S_0\rangle$ vanish.

## Mended derivation

**Imaginary drift velocity.** Suppose that the lowest energy at small momentum is $E_g+p^2/(2m^*)$. The imaginary-time amplitude for a displacement $\mathbf UT$, with the phonons in their vacuum at both ends, contains

$$\int d^3p\;e^{i\mathbf p\cdot\mathbf UT-(E_g+p^2/2m^*)T}.$$

Its saddle point is $\mathbf p=im^*\mathbf U$, which is the imaginary velocity $i\mathbf U$. At large $T$ and small $U$ the amplitude decays as $\exp[-(E_g+m^*U^2/2)T]$. The coefficient of $U^2/2$ in the decay rate is the mass.

**The two actions.** Integrating out the phonons leaves

$$S=-\frac12\int\dot{\mathbf x}^2dt+\frac{\alpha}{2^{3/2}}\iint\frac{e^{-|t-s|}}{|\mathbf x_t-\mathbf x_s|}\,dt\,ds .$$

The weights $e^S$ and $e^{S_0}$ are real and positive. Jensen's inequality therefore bounds the decay rate from above by the trial rate minus $\langle S-S_0\rangle/T$, where the average is taken with weight $e^{S_0}$ at the same end-to-end displacement.

**Fluctuations.** Write $\mathbf x_t=\mathbf Ut+\mathbf y_t$, where $\mathbf y$ returns to its starting point. Terms linear in $\mathbf y$ vanish apart from end effects, which do not grow with $T$. At frequency $\nu$ the quadratic form of $-S_0$ is half of

$$\nu^2\left[1+\frac{4C}{w(\nu^2+w^2)}\right]=\frac{\nu^2(\nu^2+v^2)}{\nu^2+w^2}.$$

Its inverse splits into partial fractions,

$$\frac{\nu^2+w^2}{\nu^2(\nu^2+v^2)}=\frac{w^2}{v^2}\frac1{\nu^2}+\frac{v^2-w^2}{v^2}\frac{1}{\nu^2+v^2}.$$

Multiplying by $2(1-\cos\nu\tau)$ and integrating over $d\nu/2\pi$ gives $D(\tau)$, the variance of each Cartesian component of $\mathbf y_t-\mathbf y_s$ at $\tau=|t-s|$.

**Harmonic part.** At $U=0$ the trial rate, measured from that of the free electron, is $3(v-w)/2$. The harmonic term of $\langle S-S_0\rangle/T$ is

$$3C\int_0^\infty D(\tau)e^{-w\tau}d\tau=\frac{3C}{vw}=\frac{3(v^2-w^2)}{4v}.$$

Their difference is $3(v-w)^2/(4v)$, the first term of $E(v,w)$. For the drift, the trial rate contributes $\frac12U^2(1+4C/w^3)$ and the harmonic average removes $\frac12U^2\cdot4C/w^3$. What remains is $\frac12U^2$, the bare band mass. The term on which the wrong attempt relied has cancelled.

**Phonon part.** Use $1/|\mathbf x|=\int d^3k\,e^{i\mathbf k\cdot\mathbf x}/(2\pi^2k^2)$ and the Gaussian average $\langle e^{i\mathbf k\cdot(\mathbf y_t-\mathbf y_s)}\rangle=e^{-k^2D/2}$. To order $U^2$,

$$\left\langle\frac1{|\mathbf x_t-\mathbf x_s|}\right\rangle=\frac2\pi\int_0^\infty\left(1-\frac{k^2U^2\tau^2}{6}\right)e^{-k^2D/2}dk=\sqrt{\frac{2}{\pi D}}\left(1-\frac{U^2\tau^2}{6D}\right).$$

Inserted in $S$, where both time orders count, this gives the decay-rate estimate

$$E(v,w)+\frac{U^2}{2}\left[1+\frac{\alpha}{3\sqrt\pi}\int_0^\infty\frac{\tau^2e^{-\tau}}{D^{3/2}}d\tau\right].$$

The bracket is $m_F$. The parameters may keep their $U=0$ values: $E(v,w)$ is stationary there, so a shift of order $U^2$ in $v$ or $w$ changes the estimate at order $U^4$. The bracket comes from the difference of two upper bounds, so this argument does not make $m_F$ itself a bound.

## Limits of the mended formula

**Weak coupling.** Insert the expansion of $D$ with $w=3$:

$$m_F=1+\frac\alpha6(1+2\epsilon)+O(\alpha^3)=1+\frac\alpha6+\frac{2\alpha^2}{81}+O(\alpha^3).$$

At $\epsilon=0$ the integral does not depend on $w$, so the correction to $w=3$ enters at order $\alpha^3$. The first-order term agrees with perturbation theory.

**Strong coupling.** Seek a minimum with $v\to\infty$ and $w$ finite. To leading order $D\simeq1/v$ and $E\simeq 3v/4-\alpha\sqrt{v/\pi}$, hence $v\simeq4\alpha^2/(9\pi)$. The next $w$-dependent terms are $-3w/2+\alpha w^2/(2\sqrt{\pi v})=-3w/2+3w^2/4$, hence $w\to1$. Then

$$m_F\simeq\frac{2\alpha v^{3/2}}{3\sqrt\pi}=v^2\simeq\frac{16\alpha^4}{81\pi^2}.$$

Here $v^2/w^2$ has the same leading term, so a check at strong coupling alone would not reveal the slip.

## Size of the error in the KCl model

The mended extraction solves $m_b\,m_F=m_{\rm pol}$, again with $\alpha$ tied to $m_b$ and with $v,w$ at the energy minimum. Both columns use the same dielectric constants and assumed parameters.

| Quantity | Wrong extraction | Mended extraction |
|---|---:|---:|
| $m_b/m_e$ | 0.413 | 0.396 |
| $\alpha$ | 3.70 | 3.62 |
| $v$ | 3.58 | 3.56 |
| $w$ | 2.43 | 2.44 |
| $v^2/w^2$ | 2.18 | 2.12 |
| $m_F$ | 2.33 | 2.27 |
| $m_b\,m_F/m_e$ | 0.964 | 0.900 |

The slip makes the extracted band mass too large by 4.4 percent. The last row repeats the diagnosis: with the wrong band mass, Feynman's formula returns a polaron mass of 0.964 $m_e$, above the 0.9 $m_e$ from which the extraction began. These masses belong to the model with its assumed phonon energy and polaron mass.